# Why Subthreshold Leakage Runs Through the Centre of a Double-Gate Transistor: test program

```python
"""
Why subthreshold leakage in a short symmetric double-gate device is central.

Result under test: near the source-drain barrier the body potential is
    phi = phi_gate + S(x) cos(k y),   tan(k a) tan(k t) = eps_i / eps_s,
so the centre/surface electron density ratio is exp(S_min (1-cos(k a))/vt).
Symbols: a half body thickness, t insulator thickness, L channel length (nm);
eps_s, eps_i relative permittivities; us, ud source and drain potentials
relative to phi_gate (V); vt thermal voltage; g launch factor of the mode.
The potential is also found by a two-dimensional finite-volume solution that
uses no mode formula. Here phi_gate = 0 (midgap gate at zero gate bias).
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

q, hbar, m0 = const.e, const.hbar, const.m_e
a, t, L = 4.0, 3.0, 20.0
eps_s, eps_i, eps_sio2 = 11.7, 20.0, 3.9
temperature, gap, vds = 300.0, 1.12, 0.70
ni_cm3 = 1.0e10                      # rough intrinsic density of silicon
vt = const.k * temperature / q
us, ud = gap / 2, gap / 2 + vds
DX, DY = 0.2, 0.1
nb = round(a / DY)                   # node index of the body surface
stack = [(a, eps_s), (t, eps_i)]


# ---------- derived formulas ----------
def lowest_mode(thick, eps):
    """Decay constant and launch factor for one insulator layer."""
    def mismatch(k):
        return (eps * np.cos(k * a) * np.cos(k * thick)
                - eps_s * np.sin(k * a) * np.sin(k * thick))
    k = brentq(mismatch, 1e-9, np.pi / (2 * max(a, thick)))
    amp2 = (np.cos(k * a) / np.sin(k * thick))**2
    g = 2 * eps * np.cos(k * a) / (
        k**2 * thick * (eps_s * a + eps * thick * amp2))
    return k, g


def barrier(k, g, length, u1, u2):
    """Minimum of S(x) and its position."""
    c, s = np.cosh(k * length), np.sinh(k * length)
    assert u2 < u1 * c and u1 < u2 * c
    smin = g * np.sqrt(2 * u1 * u2 * c - u1**2 - u2**2) / s
    return smin, np.arctanh((u1 * c - u2) / (u1 * s)) / k


# ---------- finite-volume solution ----------
def transverse(layers):
    """Half-body operators; the gate node has zero potential."""
    eps = np.concatenate([np.full(round(d / DY), e) for d, e in layers])
    mass, diag = eps * DY / 2, eps / DY
    mass[1:] += eps[:-1] * DY / 2
    diag[1:] += eps[:-1] / DY
    resist = DY / eps
    resist[:nb] = 0.0
    profile = np.cumsum(resist[::-1])[::-1] / resist.sum()
    off = -eps[:-1] / DY
    stiff = sparse.diags([off, diag, off], [-1, 0, 1])
    return mass, stiff, profile


def assemble(length, u1, u2, layers):
    mass, stiff, profile = transverse(layers)
    nx = round(length / DX) - 1
    dxx = sparse.diags([-np.ones(nx - 1), 2 * np.ones(nx),
                        -np.ones(nx - 1)], [-1, 0, 1]) / DX**2
    matrix = (sparse.kron(dxx, sparse.diags([mass], [0]))
              + sparse.kron(sparse.identity(nx), stiff)).tocsc()
    rhs = np.zeros((nx, len(mass)))
    rhs[0] += mass * profile * u1 / DX**2
    rhs[-1] += mass * profile * u2 / DX**2
    return matrix, rhs, profile


def solve_potential(length, u1, u2, layers):
    matrix, rhs, profile = assemble(length, u1, u2, layers)
    inner = spsolve(matrix, rhs.ravel()).reshape(rhs.shape)
    return np.vstack([u1 * profile, inner, u2 * profile])


def barrier_values(u):
    """Column of the centre-line minimum, centre and surface values."""
    col = int(np.argmin(u[:, 0]))
    return col, u[col, 0], u[col, nb]


k, g = lowest_mode(t, eps_i)
smin, xm = barrier(k, g, L, us, ud)
cos_surface = np.cos(k * a)

# transverse eigenproblem, even and odd modes
mass, stiff, profile = transverse(stack)
dense = stiff.toarray()
vals, vecs = eigh(dense, np.diag(mass))
k_even = np.sqrt(vals[:2])
k_odd = np.sqrt(eigh(dense[1:, 1:], np.diag(mass[1:]),
                     eigvals_only=True)[0])
mode = vecs[:, 0] / vecs[0, 0]
g_num = np.sum(mass * mode * profile) / np.sum(mass * mode**2)
assert abs(k_even[0] / k - 1) < 2e-3
assert abs(g_num / g - 1) < 3e-3
assert k_odd > k_even[0] and k_even[1] > k_even[0]

# length scan: full potential against the single-mode formula
y_body = np.arange(nb + 1) * DY
scan, shape_error = [], {}
for length in (15.0, 20.0, 30.0, 40.0):
    u = solve_potential(length, us, ud, stack)
    col, uc, usurf = barrier_values(u)
    s_formula, _ = barrier(k, g, length, us, ud)
    log_formula = s_formula * (1 - cos_surface) / vt
    log_full = (uc - usurf) / vt
    # neglected faster modes set these tolerances
    assert abs(uc / s_formula - 1) < 0.03
    assert abs(log_full / log_formula - 1) < 0.08
    shape_error[length] = np.max(np.abs(
        u[col, :nb + 1] / uc - np.cos(k * y_body)))
    scan.append((length, uc, np.exp(log_full), np.exp(log_formula)))
    if length == L:
        u_main, col_main, uc_main, us_main = u, col, uc, usurf
assert shape_error[20.0] < 0.02
assert shape_error[30.0] < 0.3 * shape_error[20.0]
assert scan[0][2] > scan[1][2] > scan[2][2] > scan[3][2] > 1

# gate control by shifting the gate potential in the full solution
slope = g**2 * (us + ud) / (smin * (1 + np.cosh(k * L)))
control = np.array([1 - slope, 1 - slope * cos_surface])
dv = 0.05
up = barrier_values(solve_potential(L, us - dv, ud - dv, stack))
down = barrier_values(solve_potential(L, us + dv, ud + dv, stack))
control_num = 1 + (np.array(up[1:]) - np.array(down[1:])) / (2 * dv)
assert np.max(np.abs(control - control_num)) < 0.01
assert control_num[0] < control_num[1]

# ---------- two-dimensional drift-diffusion in the body ----------
# Capping the potential far above the barrier value adds only negligible
# resistance and keeps the matrix well scaled.
p = (np.minimum(u_main[:, :nb + 1], 0.45) - uc_main) / vt
ncol, nrow = p.shape
width = np.full(nrow, DY)
width[[0, -1]] = DY / 2
cx = np.exp((p[1:] + p[:-1]) / 2) * width / DX
cell_dx = np.full(ncol, DX)
cy = np.exp((p[:, 1:] + p[:, :-1]) / 2) * cell_dx[:, None] / DY


def difference(n):
    return sparse.diags([-np.ones(n - 1), np.ones(n - 1)], [0, 1],
                        shape=(n - 1, n))


gx = sparse.kron(difference(ncol), sparse.identity(nrow))
gy = sparse.kron(sparse.identity(ncol), difference(nrow))
cond = (gx.T @ sparse.diags([cx.ravel()], [0]) @ gx
        + gy.T @ sparse.diags([cy.ravel()], [0]) @ gy).tocsr()
w = np.zeros((ncol, nrow))
w[0] = 1.0
inside = np.arange(nrow, (ncol - 1) * nrow)
source = -(cond @ w.ravel())[inside]
w[1:-1] = spsolve(cond[inside][:, inside].tocsc(),
                  source).reshape(ncol - 2, nrow)
flux = cx * (w[:-1] - w[1:])
j_line = (flux[col_main - 1] + flux[col_main]) / (2 * width)
current = flux[col_main].sum()
upper = 1 / np.sum(1 / cx.sum(axis=1))
filaments = 1 / np.sum(1 / cx, axis=0)
assert filaments.sum() * (1 - 1e-7) < current < upper * (1 + 1e-7)
n_ratio = np.exp((uc_main - us_main) / vt)
j_ratio = j_line[0] / j_line[-1]
assert j_ratio > 1 and abs(np.log(j_ratio / n_ratio)) < 0.5


def middle_share(y, density):
    """Fraction within the middle half of the body thickness."""
    total = cumulative_trapezoid(density, y, initial=0)
    return np.interp(a / 2, y, total) / total[-1]


n_line = np.exp((u_main[col_main, :nb + 1] - uc_main) / vt)
share_n, share_j = middle_share(y_body, n_line), middle_share(y_body, j_line)
assert share_n > 0.5 and share_j > 0.5

# ---------- neglected effects ----------
# electrons spilling in from the contacts, each side at its own Fermi level
matrix, rhs, _ = assemble(L, us, ud, stack)
fermi = np.where(np.arange(1, ncol - 1) <= col_main, 0.0, vds)[:, None]
weight = np.zeros(rhs.shape[1])
weight[:nb + 1] = width
charge = q * ni_cm3 * 1e6 / const.epsilon_0 * 1e-18
v = u_main[1:-1].copy()
for _ in range(40):
    electrons = charge * weight * np.exp((v - fermi) / vt)
    residual = matrix @ v.ravel() - rhs.ravel() + electrons.ravel()
    jac = matrix + sparse.diags([electrons.ravel() / vt], [0])
    step = spsolve(jac.tocsc(), residual).reshape(v.shape)
    v -= step
    if np.max(np.abs(step)) < 1e-9:
        break
assert np.max(np.abs(step)) < 1e-9
u_spill = np.vstack([u_main[0], v, u_main[-1]])
_, uc_spill, us_spill = barrier_values(u_spill)
source_field = (u_spill[0, 0] - u_spill[1, 0]) / DX
donors = 1e26
depletion = (eps_s * const.epsilon_0 * source_field * 1e9
             / (q * donors) * 1e9)

# thin silicon dioxide between body and high-k layer
t_inter = 0.7
with_inter = [(a, eps_s), (t_inter, eps_sio2), (t, eps_i)]
_, uc_int, us_int = barrier_values(solve_potential(L, us, ud, with_inter))
field_inter = 10 * ud / (t_inter + t * eps_sio2 / eps_i)

# silicon dioxide alone at equal capacitance
t_equal = t * eps_sio2 / eps_i
k_ox, g_ox = lowest_mode(t_equal, eps_sio2)
s_ox, _ = barrier(k_ox, g_ox, L, us, ud)
ratio_ox = np.exp(s_ox * (1 - np.cos(k_ox * a)) / vt)


# confinement, silicon valleys for a (100) surface and hard walls
def quantum_share(amplitude):
    n = 160
    y = np.linspace(-a, a, n + 1)
    h = (y[1] - y[0]) * 1e-9
    density, lowest = np.zeros(n + 1), []
    for m_conf, dos in ((0.92, 2 * 0.19), (0.19, 4 * np.sqrt(0.92 * 0.19))):
        kin = hbar**2 / (2 * m_conf * m0 * h**2 * q)
        pot = amplitude * (1 - np.cos(k * y[1:-1]))
        e, psi = eigh_tridiagonal(pot + 2 * kin, -kin * np.ones(n - 2))
        density[1:-1] += dos * (psi**2 @ np.exp(-e / vt))
        lowest.append(e[0])
    return middle_share(y[n // 2:], density[n // 2:]), min(lowest)


q_flat, _ = quantum_share(0.0)
q_mode, e_first = quantum_share(smin)
assert q_mode > q_flat > 0.5


# source-drain tunnelling, transport mass 0.19 m0
def tunnel_factor(line):
    x = np.linspace(0, L, 4001)
    pot = np.interp(x, np.arange(len(line)) * DX, line)
    low = pot.min()
    omega = k * 1e9 * np.sqrt(q * low / (0.19 * m0))
    below = np.linspace(0, us - low, 500)
    kappa = np.sqrt(2 * 0.19 * m0 * q) / hbar * 1e-9
    action = np.array([2 * kappa * trapezoid(
        np.sqrt(np.maximum(low + d - pot, 0)), x) for d in below])
    part = trapezoid(np.exp(below / vt) / (1 + np.exp(action)), below)
    above = np.linspace(0, 15 * vt, 1500)
    over = 1 / (1 + np.exp(-2 * np.pi * above * q / (hbar * omega)))
    return (part + trapezoid(over * np.exp(-above / vt), above)) / vt


tun_c = tunnel_factor(u_main[:, 0])
tun_s = tunnel_factor(u_main[:, nb])
mobility = 0.03
speed = np.sqrt(2 * const.k * temperature / (np.pi * 0.26 * m0))
free_path = 2 * mobility * vt / speed * 1e9
top_width = 2 * np.arccosh(1 + vt / smin) / k
hot = 358.0
ratio_hot = np.exp((uc_main - us_main) * q / (const.k * hot))

print(f"body {2*a:.1f} nm, insulator {t:.1f} nm, channel {L:.1f} nm")
print(f"permittivities: body {eps_s}, high-k {eps_i}, SiO2 {eps_sio2}")
print(f"temperature {temperature:.0f} K, thermal voltage {vt*1e3:.2f} mV")
print(f"gap {gap:.2f} eV, drain bias {vds:.2f} V")
print(f"source, drain drive us, ud = {us:.2f}, {ud:.2f} V")
print(f"mode constant k = {k:.4f} 1/nm, decay length {1/k:.3f} nm")
print(f"k from eigenproblem = {k_even[0]:.4f} 1/nm")
print(f"next even decay length {1/k_even[1]:.3f} nm")
print(f"lowest odd decay length {1/k_odd:.3f} nm")
print(f"k a = {k*a:.4f} rad, surface/centre cos(ka) = {cos_surface:.4f}")
print(f"launch factor g = {g:.4f} (eigenproblem {g_num:.4f})")
print(f"S_min formula {smin*1e3:.1f} mV at x = {xm:.2f} nm")
print(f"2D potential: centre {uc_main*1e3:.1f}, surface "
      f"{us_main*1e3:.1f} mV")
print(f"2D barrier position {col_main*DX:.1f} nm")
print(f"source barrier: centre {us-uc_main:.3f}, surface "
      f"{us-us_main:.3f} eV")
print(f"shape error: L=20 nm {shape_error[20.0]:.4f}, "
      f"L=30 nm {shape_error[30.0]:.4f}")
for length, uc, full, formula in scan:
    print(f"L={length:.0f} nm: centre {uc*1e3:.1f} mV, density ratio "
          f"2D {full:.2f}, mode {formula:.2f}")
print(f"current-density ratio centre/surface {j_ratio:.2f}")
print(f"isolated-filament current ratio "
      f"{filaments[0]/width[0]/(filaments[-1]/width[-1]):.2f}")
print(f"current/flat-Fermi bound {current/upper:.4f}")
print(f"current/filament bound {current/filaments.sum():.4f}")
print(f"middle-half share: density {share_n:.3f}, current {share_j:.3f}")
print(f"gate control: centre {control[0]:.3f}, surface {control[1]:.3f}")
print(f"2D gate control: centre {control_num[0]:.3f}, "
      f"surface {control_num[1]:.3f}")
swing = np.log(10) * vt * 1e3 / control
print(f"local swing: centre {swing[0]:.1f}, surface "
      f"{swing[1]:.1f} mV/decade")
print(f"equal-capacitance SiO2: {t_equal:.3f} nm, decay {1/k_ox:.3f} nm")
print(f"equal-capacitance SiO2: S_min {s_ox*1e3:.1f} mV, "
      f"ratio {ratio_ox:.2f}")
print(f"with contact electrons: centre {uc_spill*1e3:.1f} mV, "
      f"ratio {np.exp((uc_spill-us_spill)/vt):.2f}")
print(f"source depletion at 1e20 cm^-3: {depletion:.2f} nm")
print(f"with {t_inter} nm SiO2 interlayer: centre {uc_int*1e3:.1f} mV, "
      f"ratio {np.exp((uc_int-us_int)/vt):.2f}")
print(f"drain-edge field: high-k alone {10*ud/t:.2f} MV/cm")
print(f"drain-edge field in SiO2 interlayer {field_inter:.2f} MV/cm")
print(f"quantum middle-half share: flat {q_flat:.3f}, mode {q_mode:.3f}")
print(f"lowest subband above centre band edge {e_first*1e3:.1f} meV")
print(f"tunnelling factor: centre {tun_c:.2f}, surface {tun_s:.2f}")
print(f"band-to-band window: centre {ud-uc_main-gap:.3f}, "
      f"surface {ud-us_main-gap:.3f} eV")
print(f"mean free path {free_path:.1f} nm at {mobility*1e4:.0f} cm2/Vs")
print(f"barrier-top width within kT {top_width:.2f} nm")
print(f"barrier-centre electron density "
      f"{ni_cm3*np.exp(uc_main/vt):.2e} cm^-3")
print(f"density ratio at {hot:.0f} K: {ratio_hot:.2f}")
print("done: every assertion held")
```

Output:

```
body 8.0 nm, insulator 3.0 nm, channel 20.0 nm
permittivities: body 11.7, high-k 20.0, SiO2 3.9
temperature 300 K, thermal voltage 25.85 mV
gap 1.12 eV, drain bias 0.70 V
source, drain drive us, ud = 0.56, 1.26 V
mode constant k = 0.2609 1/nm, decay length 3.832 nm
k from eigenproblem = 0.2609 1/nm
next even decay length 1.555 nm
lowest odd decay length 2.148 nm
k a = 1.0437 rad, surface/centre cos(ka) = 0.5030
launch factor g = 1.2740 (eigenproblem 1.2740)
S_min formula 156.3 mV at x = 8.43 nm
2D potential: centre 155.5, surface 79.5 mV
2D barrier position 8.4 nm
source barrier: centre 0.405, surface 0.481 eV
shape error: L=20 nm 0.0081, L=30 nm 0.0012
L=15 nm: centre 289.6 mV, density ratio 2D 203.77, mode 286.61
L=20 nm: centre 155.5 mV, density ratio 2D 18.93, mode 20.20
L=30 nm: centre 42.7 mV, density ratio 2D 2.27, mode 2.27
L=40 nm: centre 11.6 mV, density ratio 2D 1.25, mode 1.25
current-density ratio centre/surface 20.62
isolated-filament current ratio 24.78
current/flat-Fermi bound 0.9987
current/filament bound 1.0019
middle-half share: density 0.793, current 0.799
gate control: centre 0.798, surface 0.898
2D gate control: centre 0.798, surface 0.897
local swing: centre 74.6, surface 66.3 mV/decade
equal-capacitance SiO2: 0.585 nm, decay 3.594 nm
equal-capacitance SiO2: S_min 123.4 mV, ratio 14.36
with contact electrons: centre 155.2 mV, ratio 18.83
source depletion at 1e20 cm^-3: 0.63 nm
with 0.7 nm SiO2 interlayer: centre 227.0 mV, ratio 18.39
drain-edge field: high-k alone 4.20 MV/cm
drain-edge field in SiO2 interlayer 9.81 MV/cm
quantum middle-half share: flat 0.749, mode 0.835
lowest subband above centre band edge 14.9 meV
tunnelling factor: centre 1.32, surface 1.17
band-to-band window: centre -0.015, surface 0.061 eV
mean free path 14.7 nm at 300 cm2/Vs
barrier-top width within kT 4.35 nm
barrier-centre electron density 4.09e+12 cm^-3
density ratio at 358 K: 11.75
done: every assertion held
```
